# Cowley–Sze Barrier Height of a Silicide Contact with Interface States, part 1

(Sections cited here and not found follow in the second part.)

## From the interface charges to the barrier height

A device simulation of a silicide contact on n-type silicon needs a barrier height as a boundary condition, and the person setting it up must decide how that height should change when the silicide is changed. One choice is to take the work function of the silicide minus the electron affinity of silicon, so that the barrier follows the work function volt for volt. The opposite choice is to keep one fixed barrier for every silicide. The decision matters because thermionic current varies as the exponential of minus the barrier divided by the thermal energy. At 300 K, where the thermal energy is 0.02585 eV, an error of 0.1 eV changes the current by a factor $e^{0.1/0.02585}\approx 48$. The model derived here gives a rule between the two choices and shows which properties of the interface set its position between them.

The model has three layers. On the left is the silicide, treated as a perfect conductor with work function $\phi_m$. Next comes a dielectric gap of thickness $\delta$ and permittivity $\varepsilon_i$ that contains no charge. On the right is n-type silicon with electron affinity $\chi$, band gap $E_g$, permittivity $\varepsilon_s$ and uniform donor density $N_D$. Electronic states lie at the boundary between the gap and the silicon. The coordinate $x$ is zero at that boundary and increases into the silicon.

The work function belongs to the phase that touches the silicon. When a deposited metal film reacts with silicon, the contact moves into the wafer and the metal no longer forms it. The work function of the original metal is then the wrong input. In an intimate reacted contact there may also be no separate dielectric film. The gap then stands for the short distance over which charge on the silicide side is separated from charge in the interface states, and $\delta$ and $\varepsilon_i$ are effective quantities.

All energy symbols below denote an energy divided by the elementary charge $q$. They are therefore voltages, and their numerical values are the energies in eV. With this convention the thermal energy appears as $V_T=k_BT/q$. The density of interface states $D_s$ is a number per unit area per volt of energy, so $qD_s$ is a capacitance per unit area. All charges $Q$ are charges per unit area.

The contact is at zero bias and in thermal equilibrium, so a single Fermi level $E_F$ runs through it. The barrier height for electrons is the distance from this level up to the conduction band edge at the silicon surface,

$$\phi_B=E_c(0)-E_F. \tag{1}$$

The first relation comes from the vacuum levels on the two sides of the gap. Just outside the silicide, the local vacuum level lies $\phi_m$ above $E_F$. At the silicon surface it lies $\chi$ above the conduction band edge, which is itself $\phi_B$ above $E_F$. The vacuum level therefore falls, on going from silicide to silicon, by

$$\Delta=\phi_m-(\phi_B+\chi)=\phi_m-\chi-\phi_B. \tag{2}$$

If there were no drop, $\Delta=0$, the barrier would be $\phi_m-\chi$. Any departure from this value requires an electric field in the gap, and hence charge on its two sides.

To connect $\Delta$ with charge, the sign of the field must be traced. The energy of an electron is $-q$ times the electrostatic potential $\psi$, so a fall of the vacuum level by $\Delta$ is a rise of the potential by $\Delta$. Since the gap holds no charge, the field in it is uniform:

$$F_i=-\frac{\psi(0)-\psi(-\delta)}{\delta}=-\frac{\Delta}{\delta}. \tag{3}$$

Now apply Gauss's law to a flat box with one face inside the silicide, where the field is zero, and the other face in the gap. The box encloses the silicide surface charge $Q_m$, so

$$\varepsilon_iF_i=Q_m. \tag{4}$$

The field also vanishes deep in the silicon. A larger box, reaching from the silicide to the neutral silicon, therefore encloses no net charge. With $Q_{ss}$ the charge in the interface states and $Q_{sc}$ the space charge of the silicon,

$$Q_m+Q_{ss}+Q_{sc}=0. \tag{5}$$

Inserting (3) and (5) into (4) gives $-\varepsilon_i\Delta/\delta=-(Q_{ss}+Q_{sc})$. The two minus signs cancel, and

$$\phi_m-\chi-\phi_B=\frac{\delta}{\varepsilon_i}\left(Q_{ss}+Q_{sc}\right). \tag{6}$$

The two charges on the right both depend on $\phi_B$. Once they are known, (6) is an equation for the barrier.

For the interface states, measure energy $E$ from the valence band edge at the surface. The Fermi level then lies at $E_g-\phi_B$. The states are spread uniformly over the band gap with density $D_s$. Those below a level $\phi_0$ are donor-like, which means neutral when full and positive when empty. Those above $\phi_0$ are acceptor-like, neutral when empty and negative when full. The level $\phi_0$ is the neutrality level: at low temperature the states carry no net charge when the Fermi level coincides with it. With $f(E)$ the Fermi function,

$$Q_{ss}=qD_s\left[\int_0^{\phi_0}(1-f)\,dE-\int_{\phi_0}^{E_g}f\,dE\right]
=qD_s\left[\phi_0-\int_0^{E_g}f\,dE\right]. \tag{7}$$

The second form follows because the integral of 1 over the lower range is $\phi_0$, and the two integrals of $f$ join into one. An antiderivative of $f=1/(1+e^{(E-E_F)/V_T})$ is $-V_T\ln(1+e^{(E_F-E)/V_T})$, as differentiation shows. With $E_F=E_g-\phi_B$ on this energy scale, the limits give

$$\int_0^{E_g}f\,dE=V_T\ln\!\left(1+e^{(E_g-\phi_B)/V_T}\right)-V_T\ln\!\left(1+e^{-\phi_B/V_T}\right). \tag{8}$$

Taking the large exponential out of the first logarithm turns this into

$$\int_0^{E_g}f\,dE=E_g-\phi_B+V_T\ln\!\left(1+e^{-(E_g-\phi_B)/V_T}\right)-V_T\ln\!\left(1+e^{-\phi_B/V_T}\right). \tag{9}$$

Both remaining logarithms are exponentially small if the Fermi level at the surface is several $V_T$ away from each band edge. Thermal smearing then has no further effect, because a uniform density gains as much occupation above the Fermi level as it loses below. The state charge becomes

$$Q_{ss}=-qD_s\left(E_g-\phi_0-\phi_B\right). \tag{10}$$

The bracket is the height of the Fermi level above the neutrality level. If it is positive, acceptor-like states are filled and the charge is negative. A lower barrier means a higher Fermi level at the surface and more negative charge.

The silicon space charge follows from Poisson's equation. Let $V_n$ be the distance from the Fermi level up to the conduction band edge deep in the silicon. For non-degenerate doping with fully ionized donors, $V_n=V_T\ln(N_c/N_D)$, where $N_c$ is the effective density of states of the conduction band. Let $v(x)=E_c(x)-E_F-V_n$ be the upward bending of the band. It equals $\phi_B-V_n$ at the surface and goes to zero in the bulk. The electron density is $N_De^{-v/V_T}$. Holes are neglected here, so the charge density is

$$\rho=qN_D\left(1-e^{-v/V_T}\right). \tag{11}$$

The potential is $-v$ plus a constant. Poisson's equation $\psi''=-\rho/\varepsilon_s$ therefore reads $v''=\rho/\varepsilon_s$. Multiply both sides by $v'$. The left side becomes the derivative of $(v')^2/2$, and the right side becomes the derivative of an integral over $v$. Integrating from the bulk, where $v$ and $v'$ vanish, to the surface gives

$$\frac{v'(0)^2}{2}=\frac{qN_D}{\varepsilon_s}\int_0^{v(0)}\left(1-e^{-s/V_T}\right)ds
=\frac{qN_D}{\varepsilon_s}\left[v(0)-V_T+V_Te^{-v(0)/V_T}\right]. \tag{12}$$

The total charge is the integral of $\rho=\varepsilon_sv''$ over the silicon, which is $\varepsilon_s[v'(\infty)-v'(0)]=-\varepsilon_sv'(0)$. In depletion the band falls towards the bulk, $v'(0)<0$, and the charge is positive, as expected of bare donors. If the band bending is several $V_T$, the last exponential in (12) can be dropped:

$$Q_{sc}=\sqrt{2q\varepsilon_sN_D\,u},\qquad u=\phi_B-V_n-V_T. \tag{13}$$

The subtraction of $V_T$ accounts for electrons that spread from the bulk into the edge of the depletion layer and cancel part of the donor charge there.

Putting (10) and (13) into (6) gives the charge balance,

$$\phi_m-\chi-\phi_B=\frac{\delta}{\varepsilon_i}\left[\sqrt{2q\varepsilon_sN_Du}-qD_s(E_g-\phi_0-\phi_B)\right]. \tag{14}$$

As $\phi_B$ increases, the left side falls and the right side rises, so there can be at most one solution in depletion. To find it, define

$$a=\frac{qD_s\delta}{\varepsilon_i},\qquad \gamma=\frac{1}{1+a},\qquad c=\frac{2q\varepsilon_sN_D\delta^2}{\varepsilon_i^2}. \tag{15}$$

The first two are pure numbers and $c$ is a voltage. The balance is now

$$\phi_m-\chi-\phi_B=\sqrt{cu}-a(E_g-\phi_0)+a\phi_B. \tag{16}$$

Collect the terms in $\phi_B$ that stand outside the square root. They sum to $(1+a)\phi_B$. Dividing by $1+a$, and using $a/(1+a)=1-\gamma$, gives

$$\phi_B=\gamma(\phi_m-\chi)+(1-\gamma)(E_g-\phi_0)-\gamma\sqrt{cu}. \tag{17}$$

The first two terms are a weighted mean of two barriers. One is the barrier without any interface charge, $\phi_m-\chi$. The other is the barrier that places the Fermi level at the neutrality level, $E_g-\phi_0$. The third term is the effect of silicon space charge. Where it is negligible, the barrier is linear in the work function with slope $\gamma$:

$$\phi_B\simeq\gamma(\phi_m-\chi)+(1-\gamma)(E_g-\phi_0). \tag{18}$$

The third term can also be kept without approximation. Subtract $V_n+V_T$ from both sides of (17). The left side becomes $u$, and with

$$B=\gamma(\phi_m-\chi)+(1-\gamma)(E_g-\phi_0)-V_n-V_T \tag{19}$$

the equation is $u=B-\gamma\sqrt{cu}$. This is quadratic in $y=\sqrt u$:

$$y^2+\gamma\sqrt c\,y-B=0. \tag{20}$$

For $B>0$ the product of the two roots is $-B$, which is negative, so one root is positive and the other negative. A square root cannot be negative, which selects

$$\sqrt u=\sqrt{B+\frac{\gamma^2c}{4}}-\frac{\gamma\sqrt c}{2}. \tag{21}$$

Squaring this and restoring $V_n+V_T$ gives the Cowley–Sze barrier at zero bias, before image-force lowering:

$$\boxed{\phi_B=V_n+V_T+\left[\sqrt{B+\frac{\gamma^2c}{4}}-\frac{\gamma\sqrt c}{2}\right]^2.} \tag{22}$$

Multiplying out the square gives the equivalent form

$$\phi_B=V_n+V_T+B+\frac{\gamma^2c}{2}-\gamma\sqrt{c\left(B+\frac{\gamma^2c}{4}\right)}, \tag{23}$$

in which the sum $V_n+V_T+B$ is the linear law (18) and the rest is the space-charge correction.

The condition $B>0$ is needed for (20) to have a positive root, but it does not by itself make the result accurate. The exponential dropped from (12) must also be small, which requires a band bending of several $V_T$. A contact close to flat band, or one whose surface is in accumulation, needs the full electron charge in place of (13). There is also an upper limit. When the barrier is so high that the Fermi level at the surface approaches the valence band edge, holes accumulate there in numbers exceeding the donors, (10) and (11) both fail, and (22) overestimates the barrier.

A numerical case shows the sizes of these terms. Take yttrium silicide on n-type silicon, a contact of the low-barrier kind. The inputs are rough typical or assumed values: $\phi_m=3.50$ eV, $\chi=4.05$ eV, $E_g=1.12$ eV, $\phi_0=0.30$ eV, $\delta=0.50$ nm, relative permittivities 2.0 for the gap and 11.7 for silicon, $D_s=6.0\times10^{13}$ cm$^{-2}$ eV$^{-1}$, $N_D=10^{17}$ cm$^{-3}$ and $N_c=2.8\times10^{19}$ cm$^{-3}$ at 300 K. The bulk level is then $V_n=0.02585\ln(280)=0.1457$ eV.

The gap has a capacitance $\varepsilon_i/\delta=3.542$ µF/cm², and the states have $qD_s=9.613$ µF/cm². Their ratio is $a=9.613/3.542=2.714$, so $\gamma=1/3.714=0.2692$. The space-charge parameter is $c=0.002646$ eV. The linear law gives

$$0.2692(-0.550)+0.7308(0.820)=0.451\ \text{eV}. \tag{24}$$

Subtracting $V_n+V_T=0.1715$ eV leaves $B=0.2796$ eV. In (21), $\gamma\sqrt c/2=0.0069$ and $\gamma^2c/4=0.00005$, in units of eV$^{1/2}$ and eV. Hence $\sqrt u=0.5288-0.0069=0.5219$, which gives $u=0.2724$ eV and

$$\phi_B=0.1715+0.2724=0.444\ \text{eV}. \tag{25}$$

The space charge lowers the barrier by 7 meV from the linear value. The band bending is 0.298 eV, or 11.5 times $V_T$, so the exponential dropped from (12) is about $10^{-5}$ and its neglect is harmless here.

The charge balance across the interface has given a closed formula for the zero-bias barrier, equation (22), and a value of 0.444 eV for the yttrium silicide example. What remains is to find how strongly the barrier follows the work function and the other inputs, and how bias, the image force, tunnelling and the model's assumptions limit the use of the result.
